# Why a crystal leaves its facet with a three-halves power law: test program

```python
"""
Result under test: for non-crossing steps (height h, stiffness S, line free
energy beta) with repulsion A/l^2 the surface free energy per projected area is
  f(p) = f0 + (beta/h) p + g p^3,  g = pi^2 (kT)^2 lam^2 / (6 S h^3),
  lam = (1 + sqrt(1 + 4 A S/(kT)^2))/2,
and the equilibrium crystal leaves its facet (edge radius rc) as
  drop = (2/3) sqrt(Lam/(3 g)) (r - rc)^(3/2),  Lam = f0/zf,  rc = beta/(h Lam).
p: slope, l: step spacing, zf: height of facet above the crystal centre.
"""
import itertools
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import eigsh

pi = np.pi

# ---------- wandering steps: explicit transfer matrix, kT = 1, lattice unit 1
kink_weight = 0.3
variance = 2 * kink_weight / (1 + 2 * kink_weight)

# stiffness from the free energy of a tilted walk, by explicit summation
rows, shift = 400, 40
walk = np.array([1.0])
for _ in range(rows):
    walk = np.convolve(walk, [kink_weight, 1.0, kink_weight])
    walk /= walk.sum()
tilt_cost = -np.log(walk[rows + shift] / walk[rows]) / rows
stiffness_walk = 2 * tilt_cost / (shift / rows) ** 2
assert abs(stiffness_walk * variance - 1) < 0.01


def interaction_free_energy(n_steps, length, repulsion):
    """Free energy per row of n steps on a ring, minus n single steps."""
    gaps = []
    for cut in itertools.combinations(range(1, length), n_steps - 1):
        gaps.append(np.diff((0,) + cut + (length,)))
    gaps = np.array(gaps)
    base = (length + 1) ** np.arange(n_steps)
    codes = gaps @ base
    order = np.argsort(codes)
    gaps, codes = gaps[order], codes[order]
    position = np.cumsum(gaps, axis=1)
    energy = np.zeros(len(gaps))
    for i, j in itertools.combinations(range(n_steps), 2):
        distance = position[:, j] - position[:, i]
        energy += repulsion * (pi / length / np.sin(pi * distance / length)) ** 2
    row_list, col_list, val_list = [], [], []
    for move in itertools.product((-1, 0, 1), repeat=n_steps):
        move = np.array(move)
        new = gaps + np.roll(move, -1) - move
        source = np.nonzero((new >= 1).all(axis=1))[0]
        target = np.searchsorted(codes, new[source] @ base)
        weight = kink_weight ** np.abs(move).sum()
        row_list.append(source)
        col_list.append(target)
        val_list.append(weight * np.exp(-(energy[source] + energy[target]) / 2))
    size = len(gaps)
    matrix = coo_matrix((np.concatenate(val_list),
                         (np.concatenate(row_list), np.concatenate(col_list))),
                        shape=(size, size)).tocsr()
    top = eigsh(matrix, k=1, which='LA', v0=np.ones(size),
                return_eigenvectors=False)[0]
    return n_steps * np.log(1 + 2 * kink_weight) - np.log(top)


def coefficient_ratio(n_steps, sizes, lam):
    """Large-ring coefficient of 1/L^2 divided by the predicted one."""
    repulsion = lam * (lam - 1) * variance
    root = [interaction_free_energy(n_steps, s, repulsion) ** -0.5 for s in sizes]
    slope = (root[1] - root[0]) / (sizes[1] - sizes[0])
    predicted = variance / 2 * lam**2 * pi**2 * n_steps * (n_steps**2 - 1) / 3
    return slope ** -2 / predicted


ratios = {}
for n_steps, sizes, lam in [(2, (60, 90), 1), (3, (30, 42), 1), (4, (24, 30), 1),
                            (2, (60, 90), 2), (3, (30, 42), 2)]:
    ratios[n_steps, lam] = coefficient_ratio(n_steps, sizes, lam)
print("Transfer matrix / formula, coefficient of 1/L^2:")
for (n_steps, lam), value in ratios.items():
    print(f"  {n_steps} steps, lambda={lam}: {value:.4f}")
# tolerance: remaining lattice corrections of relative order (n/L)^2
assert all(abs(v - 1) < 0.04 for v in ratios.values())

# ---------- product state with inverse-square repulsion: local energy
mp.mp.dps = 40
rng = np.random.default_rng(4)


def local_energy(points, lam):
    def log_psi(x):
        return lam * sum(mp.log(abs(mp.sin(mp.pi * (x[i] - x[j]))))
                         for i, j in itertools.combinations(range(len(x)), 2))
    d = mp.mpf(10) ** -10
    centre, total = log_psi(points), mp.mpf(0)
    for i in range(len(points)):
        up, down = list(points), list(points)
        up[i] += d
        down[i] -= d
        a, b = log_psi(up), log_psi(down)
        total -= (a - 2 * centre + b) / d**2 + ((a - b) / (2 * d)) ** 2
    for i, j in itertools.combinations(range(len(points)), 2):
        total += (2 * lam * (lam - 1) * mp.pi**2
                  / mp.sin(mp.pi * (points[i] - points[j])) ** 2)
    return float(total)


for n_steps in (3, 5):
    for lam in (1.0, 1.37, 2.6):
        for _ in range(2):
            jitter = rng.uniform(-0.3, 0.3, n_steps)
            pts = [mp.mpf(float(v)) for v in (np.arange(n_steps) + jitter) / n_steps]
            expected = lam**2 * pi**2 * n_steps * (n_steps**2 - 1) / 3
            assert abs(local_energy(pts, mp.mpf(lam)) / expected - 1) < 1e-8


# ---------- finite contact cost: quadratic when uncorrelated, cubic when dilute
def contact_energy(length, strength, n=600):
    dx = length / n
    eye = np.eye(n)
    ham = 2 * (2 * eye - np.roll(eye, 1, 0) - np.roll(eye, -1, 0)) / dx**2
    ham[0, 0] += 2 * strength / dx
    return np.linalg.eigvalsh(ham)[0]


density_power = {}
for length in (0.05, 5.0, 500.0):
    e1, e2 = contact_energy(length, 1.0), contact_energy(1.1 * length, 1.0)
    k = brentq(lambda q: q * np.sin(q * length / 2) - 0.5 * np.cos(q * length / 2),
               1e-9 / length, pi / length)
    assert abs(e1 / (2 * k**2) - 1) < 0.01
    density_power[length] = 1 - np.log(e2 / e1) / np.log(1.1)
assert abs(density_power[0.05] - 2) < 0.03
assert abs(density_power[500.0] - 3) < 0.03
print("Mean power of density in contact free energy per area, ring L to ring a tenth longer:")
for length, value in density_power.items():
    print(f"  c*L = {length:g}: {value:.3f}")

# ---------- pile-up of straight steps under a constant force, T = 0
count = np.arange(1, 1000001, dtype=float)


def pile_exponent(gap):
    x = np.cumsum(gap)
    return np.log(count[-1] / count[249999]) / np.log(x[-1] / x[249999])


print("Exponent of drop against distance, force balance at T=0, only neighbouring steps repel:")
for m in (1, 2, 3):
    exponent = pile_exponent((m / count) ** (1 / (m + 1)))
    assert abs(exponent - (1 + 1 / m)) < 0.01
    print(f"  repulsion 1/l^{m}: {exponent:.3f}")
exponent_exp = pile_exponent(np.log(1e30 / count))
assert exponent_exp < 1.05
print(f"  exponential repulsion: {exponent_exp:.3f}")

# all pairs repel as 1/d^2 (A = force = 1); last step pinned; full minimisation
n_pile = 400
index = np.arange(1, n_pile)
x = np.concatenate([[0.0], np.cumsum((pi**2 / 3 / index) ** (1 / 3))])


def pile_gradient(pos):
    d = pos[:, None] - pos[None, :]
    np.fill_diagonal(d, np.inf)
    return (-2 / d**3).sum(axis=1) - 1.0, d


for _ in range(60):
    grad, dist = pile_gradient(x)
    if np.abs(grad[:-1]).max() < 1e-9:
        break
    hess = -6 / dist**4
    np.fill_diagonal(hess, -hess.sum(axis=1))
    step = np.zeros(n_pile)
    step[:-1] = np.linalg.solve(hess[:-1, :-1], -grad[:-1])
    factor = 1.0
    while (np.diff(x + factor * step) < 0.3 * np.diff(x)).any():
        factor /= 2
    x = x + factor * step
assert np.abs(pile_gradient(x)[0][:-1]).max() < 1e-7
pile_coefficient = 100 * np.diff(x)[99] ** 3 / 2
# tolerance: finite pile, neighbour sums cut off after about 100 steps
assert abs(pile_coefficient / (pi**2 / 6) - 1) < 0.03
print(f"Cubic coefficient/A, minimised pile: {pile_coefficient:.4f}")
print(f"Cubic coefficient/A, pi^2/6: {pi**2 / 6:.4f}")

# ---------- worked example: Cu(111) facet, rough typical inputs
k_B = const.k / const.e
lattice = 0.36            # nm
temperature = 900.0       # K
melting = 1360.0          # K, rough
f0 = 10.0                 # eV/nm^2
beta = 0.8                # eV/nm
repulsion_A = 0.002       # eV nm
zf = 5000.0               # nm
h = lattice / np.sqrt(3)
row_width = lattice / np.sqrt(2) * np.sqrt(3) / 2
atom_volume = lattice**3 / 4


def cubic(T, S, A):
    lam = (1 + np.sqrt(1 + 4 * A * S / (k_B * T) ** 2)) / 2
    return pi**2 * (k_B * T) ** 2 * lam**2 / (6 * S * h**3), lam


g, lam_cu = cubic(temperature, beta, repulsion_A)
g_wander = cubic(temperature, beta, 0.0)[0]
Lam = f0 / zf
b = beta / h
rc = b / Lam


def amplitude(coefficient):
    return 2 / 3 * np.sqrt(Lam / (3 * coefficient))


C = amplitude(g)


# Wulff construction done numerically for a term coefficient * p^power
def wulff_drop(distance, coefficient, power):
    res = minimize_scalar(lambda p: b * p + coefficient * p**power
                          - Lam * (rc + distance) * p,
                          bounds=(0, 2), method='bounded',
                          options={'xatol': 1e-11})
    return -res.fun / Lam


for distance in (5.0, 10.0, 30.0):
    assert abs(wulff_drop(distance, g, 3) / (C * distance**1.5) - 1) < 1e-5
for power in (2, 3, 4):
    measured = np.log(wulff_drop(20, g, power) / wulff_drop(10, g, power)) / np.log(2)
    assert abs(measured - power / (power - 1)) < 1e-3

# the profile minimises surface energy at fixed volume; a parabola does not
r = np.linspace(rc - 100, rc + 300, 400001)
outside = np.clip(r - rc, 0, None)


def energy_change(slope, start, stop, size):
    inside = (r > start) & (r < stop)
    phase = pi * (r - start) / (stop - start)
    bump = np.where(inside, size * np.sin(phase) ** 2, 0)
    dbump = np.where(inside, size * pi / (stop - start) * np.sin(2 * phase), 0)

    def surface(p):
        return b * np.abs(p) + g * np.abs(p) ** 3
    change = surface(slope + dbump) - surface(slope) + 2 * Lam * bump
    return np.trapezoid(2 * pi * r * change, r) if hasattr(np, 'trapezoid') \
        else np.trapz(2 * pi * r * change, r)


true_slope = 1.5 * C * np.sqrt(outside)
parabola_slope = 2 * C * 100**-0.5 * outside
for start, stop in ((rc + 5, rc + 100), (rc - 50, rc + 200)):
    for size in (0.1, -0.1):
        assert energy_change(true_slope, start, stop, size) > 0
assert min(energy_change(parabola_slope, rc + 5, rc + 100, s)
           for s in (0.1, -0.1)) < 0

print("Cu(111) inputs (rough typical values):")
print(f"  lattice constant {lattice:.2f} nm, T = {temperature:.0f} K")
print(f"  f0 = {f0:.1f} eV/nm^2, beta = stiffness = {beta:.2f} eV/nm")
print(f"  A = {repulsion_A:.4f} eV nm, facet height zf = {zf:.0f} nm")
print(f"Step height h = {h:.4f} nm, kT = {k_B * temperature:.5f} eV")
print(f"A*stiffness/(kT)^2 = {repulsion_A * beta / (k_B * temperature)**2:.4f}")
print(f"lambda = {lam_cu:.4f}, lambda^2 = {lam_cu**2:.4f}")
print(f"g wandering only = {g_wander:.4f} eV/nm^2")
print(f"g total = {g:.4f} eV/nm^2")
print(f"beta/h = {b:.4f} eV/nm^2, Lam = {Lam:.5f} eV/nm^3")
print(f"Facet radius rc = {rc:.1f} nm = {rc / 1000:.3f} um")
print(f"Amplitude C = {C:.5f} nm^(-1/2)")
excess = 2 * Lam * atom_volume
print(f"Excess chemical potential = {excess:.3e} eV per atom")
print(f"  relative to kT: {excess / (k_B * temperature):.3e}")
print("Distance nm | drop nm | parabola nm | slope | spacing nm")
for distance in (10.0, 20.0, 30.0):
    drop = C * distance**1.5
    parabola = C * 30**1.5 * (distance / 30) ** 2
    slope = 1.5 * C * np.sqrt(distance)
    print(f"  {distance:.0f} | {drop:.3f} | {parabola:.3f} | {slope:.4f} | {h / slope:.2f}")
print(f"Drop equals one step at {(h / C) ** (2 / 3):.2f} nm from edge")
print(f"Slope reaches 0.1 at {3 * g * 0.01 / Lam:.1f} nm from edge")

# ---------- size of neglected or uncertain effects
kappa = row_width / h


def wide_step_balance(p):
    y = 1 - kappa * p
    return 3 * g * p**2 / y**2 + 2 * kappa * g * p**3 / y**3 - Lam * 30


slope_wide = brentq(wide_step_balance, 1e-6, 0.5)
slope_30 = 1.5 * C * np.sqrt(30)
print("Neglected or uncertain effects:")
print(f"  step width {row_width:.3f} nm (if a row stays empty between steps; all of g scaled, overstates effect): slope at 30 nm x {slope_wide / slope_30:.3f}")
for label, args in (("stiffness doubled", (temperature, 2 * beta, repulsion_A)),
                    ("A ten times larger", (temperature, beta, 10 * repulsion_A)),
                    ("T = 700 K, same beta", (700.0, beta, repulsion_A))):
    print(f"  {label}: C x {amplitude(cubic(*args)[0]) / C:.3f}")
mass_density = 63.55 * const.atomic_mass / (atom_volume * 1e-27)
gravity = mass_density * const.g * zf * 1e-9 / (2 * Lam * const.e * 1e27)
print(f"  gravity / capillary pressure: {gravity:.1e}")
print(f"  T / rough melting point ({melting:.0f} K): {temperature / melting:.2f}")
assert gravity < 1e-3 and temperature < melting
print("ALL CHECKS PASSED")
```

It prints:

```
Transfer matrix / formula, coefficient of 1/L^2:
  2 steps, lambda=1: 1.0000
  3 steps, lambda=1: 0.9997
  4 steps, lambda=1: 0.9991
  2 steps, lambda=2: 1.0000
  3 steps, lambda=2: 1.0005
Mean power of density in contact free energy per area, ring L to ring a tenth longer:
  c*L = 0.05: 2.004
  c*L = 5: 2.332
  c*L = 500: 2.985
Exponent of drop against distance, force balance at T=0, only neighbouring steps repel:
  repulsion 1/l^1: 1.998
  repulsion 1/l^2: 1.500
  repulsion 1/l^3: 1.333
  exponential repulsion: 1.018
Cubic coefficient/A, minimised pile: 1.6396
Cubic coefficient/A, pi^2/6: 1.6449
Cu(111) inputs (rough typical values):
  lattice constant 0.36 nm, T = 900 K
  f0 = 10.0 eV/nm^2, beta = stiffness = 0.80 eV/nm
  A = 0.0020 eV nm, facet height zf = 5000 nm
Step height h = 0.2078 nm, kT = 0.07756 eV
A*stiffness/(kT)^2 = 0.2660
lambda = 1.2183, lambda^2 = 1.4843
g wandering only = 1.3774 eV/nm^2
g total = 2.0445 eV/nm^2
beta/h = 3.8490 eV/nm^2, Lam = 0.00200 eV/nm^3
Facet radius rc = 1924.5 nm = 1.925 um
Amplitude C = 0.01204 nm^(-1/2)
Excess chemical potential = 4.666e-05 eV per atom
  relative to kT: 6.016e-04
Distance nm | drop nm | parabola nm | slope | spacing nm
  10 | 0.381 | 0.220 | 0.0571 | 3.64
  20 | 1.077 | 0.879 | 0.0808 | 2.57
  30 | 1.978 | 1.978 | 0.0989 | 2.10
Drop equals one step at 6.68 nm from edge
Slope reaches 0.1 at 30.7 nm from edge
Neglected or uncertain effects:
  step width 0.220 nm (if a row stays empty between steps; all of g scaled, overstates effect): slope at 30 nm x 0.879
  stiffness doubled: C x 1.245
  A ten times larger: C x 0.552
  T = 700 K, same beta: C x 1.177
  gravity / capillary pressure: 6.9e-07
  T / rough melting point (1360 K): 0.66
ALL CHECKS PASSED
```
